\section*{Why zinc 3s and 3p belong with 3d in ZnO GW}

\section{Twelve electronvolts against six}

In a zinc atom, the eight 3s and 3p electrons contribute $-12.5$ eV of Fock exchange to the energy of a 3d electron. Local-density (LDA) exchange gives a different answer. Adding the density of the same eight electrons to that of 3d and 4s changes the 3d expectation value of the exchange potential by
\[
-9.58-(-3.31)=-6.27\ \text{eV}.
\]
The first number is the LDA change caused by the whole 1s--3p core, the second the change caused by 1s, 2s and 2p when all other electrons are already present. Half of the exchange is missing.

A GW calculation for ZnO that keeps 3d as valence and freezes 3s and 3p in a semilocal pseudopotential inherits this deficit. A large exchange energy is not an error by itself. The error is the part that the semilocal description fails to reproduce.

\section{What the frozen core leaves behind}

Hartree atomic units are used in the algebra, with closed shells and real orbitals. Let $n_c$ and $n_v$ be the core and valence densities and $n=n_c+n_v$. The Fock operator is a sum over occupied orbitals, so it splits without remainder:
\[
\Sigma_x=\Sigma_x^{c}+\Sigma_x^{v}.
\]

A pseudopotential is made by removing from the total atomic potential the Hartree and exchange-correlation potentials of the valence electrons. If the latter is $v_{xc}[n_v]$, the ionic potential retains the exchange difference $v_x[n]-v_x[n_v]$. I assume that this difference carries over from atom to solid, and I use all-electron orbitals in place of pseudo-orbitals.

First-order GW subtracts $v_{xc}[n_v]$ and adds the self-energy of the valence electrons. The exchange acting on a state $\phi$ is then
\begin{align*}
X_{\rm frozen}&=\langle\phi|v_x[n]-v_x[n_v]+\Sigma_x^{v}|\phi\rangle,\\
X_{\rm explicit}&=\langle\phi|\Sigma_x^{c}+\Sigma_x^{v}|\phi\rangle .
\end{align*}
The valence term cancels in the difference:
\begin{equation}
D_\phi=X_{\rm explicit}-X_{\rm frozen}
=\langle\phi|\Sigma_x^{c}-\big(v_x[n]-v_x[n_v]\big)|\phi\rangle .
\label{eq:D}
\end{equation}
With exchange alone, the frozen-core level is in error by $-D_\phi$ relative to the explicit one. In $G_0W_0$ this static shift is multiplied by the renormalization factor $Z$, about 0.8 for atomic 3d; all values of $D$ below are quoted before that factor. A negative $D_\phi$ means that it lies too high.

The bookkeeping matters. Suppose the full core density is kept in the exchange-correlation potential, as in a nonlinear core correction. If GW then subtracts $v_{xc}[n]$ but adds only $\Sigma_x^{v}$, no core-valence exchange survives. The missing amount is all of $\langle\phi|\Sigma_x^c|\phi\rangle$, which is $-16.9$ eV for 3d. Core corrections usually keep only a smoothed partial core; part of the semilocal exchange then survives, and with all-electron orbitals the missing amount is about 16 eV for a smoothing radius of 0.3 bohr and 12 eV for 1.0 bohr.

\section{Why overlap makes the exchange large}

For a closed core shell with angular momentum $l'$ and a valence orbital with angular momentum $l$,
\[
\langle v|\Sigma_x^{n'l'}|v\rangle=-\sum_{m'}\iint
\frac{v(\mathbf r)c_{m'}(\mathbf r)\,c_{m'}(\mathbf r')v(\mathbf r')}
{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'.
\]
Each spatial core orbital enters once, because exchange acts between equal spins. The closed shell is rotationally invariant, so the result does not depend on the valence index $m$ and may be averaged over it. With $\gamma$ the angle between $\mathbf r$ and $\mathbf r'$, the addition theorem gives
\begin{align*}
\sum_{m'}Y_{l'm'}(\Omega)Y_{l'm'}(\Omega')&=\frac{2l'+1}{4\pi}P_{l'}(\cos\gamma),\\
\frac1{2l+1}\sum_mY_{lm}(\Omega)Y_{lm}(\Omega')&=\frac1{4\pi}P_l(\cos\gamma).
\end{align*}
The Coulomb kernel is $\sum_k (r_<^k/r_>^{k+1})P_k(\cos\gamma)$. For a function of $\gamma$ alone, the two solid-angle integrals reduce to $8\pi^2\int_{-1}^{1}d(\cos\gamma)$, and
\[
\int_{-1}^{1}P_lP_kP_{l'}\,dx=2\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}^2 .
\]
The prefactor is $(2l'+1)\,(8\pi^2)(2)/(4\pi)^2=2l'+1$. Writing $P_c(r)$ and $P_v(r)$ for $r$ times the radial orbitals,
\begin{align}
\langle v|\Sigma_x^{n'l'}|v\rangle&=-(2l'+1)\sum_k
\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}^2G^k,\label{eq:G}\\
G^k&=\iint P_c(r)P_v(r)\frac{r_<^k}{r_>^{k+1}}P_c(r')P_v(r')\,dr\,dr'.\nonumber
\end{align}
For 3d the weights are $\tfrac15$ on $G^2$ from an s shell, and $\tfrac25$ on $G^1$ and $\tfrac9{35}$ on $G^3$ from a p shell.

The source in $G^k$ is the product $P_cP_v$. Its absolute integral $\int|P_cP_v|\,dr$ is 0.92 for 3s--3d and 0.94 for 3p--3d, but 0.39 and 0.35 for 2s--3d and 2p--3d. The exchange energies are $-2.7$ and $-9.8$ eV for 3s and 3p, against $-1.1$ and $-3.3$ eV for 2s and 2p. Overlap does not fix the order alone: the p weights add to $23/35$, the s weight is $7/35$.

A direct test holds the shape of 3p and the 3d orbital fixed and shrinks 3p by a factor of five. The absolute overlap falls from 0.94 to 0.19 and the exchange from $-9.8$ to $-1.3$ eV. The relation is not monotonic for mild scaling, because $G^k$ also grows as the product $P_cP_v$ becomes more compact: shrinking by 1.2 lowers the overlap to 0.90 but raises the exchange to $-10.5$ eV, and expanding by $1/0.7$ leaves the overlap at 0.92 while the exchange falls to $-6.9$ eV.

The limit of a very compact core shows that the error vanishes for a sufficiently deep shell. Let $P_c(r)=\sqrt\lambda f(\lambda r)$ and, near the nucleus, $P_v\simeq Ar^{l+1}$. With $x=\lambda r$, the two core factors give $\lambda$, the two valence factors $\lambda^{-2l-2}$, the two differentials $\lambda^{-2}$ and the kernel $\lambda$. Hence $G^k\propto\lambda^{-2l-2}$. The LDA difference scales in the same way: the core density grows as $\lambda^3$, its exchange potential as $\lambda$, while $P_v^2\,dr$ gives $\lambda^{-2l-3}$. For a d state both terms in Eq.~(\ref{eq:D}), and therefore their difference, vanish at least as fast as $\lambda^{-6}$ to leading order. This power sets in only for cores far more compact than the 2p shell: at the size of the real 2p orbital the local exponents are about 2.1 for the Fock term and 1.6 for the LDA term (2p added to all other electrons), and the Fock exponent reaches 5.7 only after a thirtyfold compression. The limit gives the trend, not the size of the 2s and 2p contributions.

\section{A solvable model of the partition error}

LDA exchange is $v_x[n]=-(3n/\pi)^{1/3}$. Consider a region in which core and valence densities have the same shape, with $n_c=pn$ and $n_v=(1-p)n$ for constant $p$. The share of the total exchange potential that LDA assigns to the core is
\begin{equation}
f=\frac{v_x[n]-v_x[n_v]}{v_x[n]}=1-(1-p)^{1/3}.
\label{eq:f}
\end{equation}
For $0<p<1$ one has $(1-p)^{1/3}>1-p$, hence $f<p$. The cube root gives the core less than its share of the electrons.

To isolate this partition error, suppose that LDA reproduces the total exchange energy $-V$ of the valence state, with $V>0$, and that a fraction $s$ of the Fock exchange comes from the core. Then
\[
D=-sV-(-fV)=-(s-f)V .
\]
A functional that is right for the total can thus be wrong for the part stored in the pseudopotential. The frozen level is too high if $s>f$; if $s<f$ the sign reverses.

Eight 3s and 3p electrons with ten 3d electrons give $p=8/18=0.44$ and $f=1-(10/18)^{1/3}=0.18$. If exchange were shared in proportion to electron number, $s=p$, the error would be $0.27V$. This choice is illustrative and too large, since Fock exchange depends on orbitals and not on electron count. With the atomic 3s, 3p, 3d and 4s orbitals alone, $f$ is again 0.18 but $s$ is only 0.27, so $s-f$ is about 0.08.

The limits show the role of overlap. For $p\to0$, $f\simeq p/3$: a dilute core receives one third of its electron share. For $p\to1$, $f\to1$. If core and valence occupied separate regions, $p$ would be 0 or 1 at each point and $f=p$ everywhere. With $s=p$ the misassignment $p-f$ is therefore a property of shared space.

In the real atom $p$ varies with position and LDA is not right for the total: the full exchange on 3d is 51.5 eV in Fock and 37.8 eV in LDA. For the 1s--3p core $s=0.33$ and $f=0.25$, so the partition term $(s-f)V$ is 2.8 eV with the LDA total and 3.9 eV with the Fock total, out of 7.4 eV; the rest comes from the wrong total. The model describes one of two comparable contributions and does not predict the value of $D$.

\section{The zinc atom}

With 1s to 3p frozen, the atomic numbers for 3d are
\[
D_{3d}=-16.94-(-9.58)=-7.36\ \text{eV}.
\]
Gradient-corrected PBE exchange, evaluated on the same orbitals, gives $-8.10$ eV, so this step beyond LDA does not help. With 3s and 3p explicit, the remaining core gives
\[
D_{3d}=-4.44-(-3.31)=-1.13\ \text{eV}.
\]
The change removes 85\% of the LDA error. In a first-order calculation with fixed orbitals, the remaining 1.1 eV is not negligible if 3d positions are wanted to a few tenths of an eV. These values refer to LDA orbitals; on Hartree--Fock orbitals the large-core $D_{3d}$ is $-7.58$ eV.

A consistency check uses exchange alone, without correlation. Here ``explicit'' means all electrons, and the frozen-core level is the explicit one minus $D_{3d}$. Starting from LDA orbitals, the explicit first-order 3d level is $-22.3$ eV and the frozen-core one $-15.0$ eV. Self-consistent Hartree--Fock gives $-21.3$ eV. The explicit value misses this reference by 1.0 eV, the frozen value by 6.3 eV. Both are first-order levels set against a self-consistent one, so the comparison does not resolve differences of about 1 eV. If the valence orbitals relax self-consistently, the semilocal 1s--3p core gives $-17.8$ eV, a miss of 3.5 eV, and the semilocal 1s--2p core misses by only 0.04 eV. Hartree--Fock serves here as the reference for exchange; it is not the measured 3d binding energy.

The 4s state has $D=-0.58$ eV. The error is therefore no common shift that cancels from level differences.

\section{From the atom to the oxide}

In ZnO the 3d states mix with O 2p. Write a mixed state as $\phi=\sqrt w\,d+\chi$, where $w$ is its 3d weight and $\chi$ is orthogonal to $d$. With $\hat D$ the operator in Eq.~(\ref{eq:D}),
\[
D_\phi=wD_{3d}+2\sqrt w\,\langle d|\hat D|\chi\rangle+\langle\chi|\hat D|\chi\rangle .
\]
The first term is the inherited 3d error, if $\hat D$ is taken to be the same in atom and oxide.

A tetrahedral ZnO$_4$ cluster in an array of formal $\pm2$ charges supplies a local test. It uses one small basis (def2-SVP) and bare point charges; convergence with basis and embedding is not established, so the cluster numbers indicate size only, and those of the empty state are the least secure. Its most strongly mixed O 2p-like state has $w=0.20$. The inherited term is $0.201\times(-7.36)=-1.48$ eV; direct evaluation gives $-2.05$ eV. The change of $\hat D$ between atom and oxide is negligible here: the operator built from the atomic orbitals and densities also gives $-2.05$ eV. The split into terms depends on the choice of $d$. With the atomic 3d orbital in the cluster basis, $w=0.23$ and the three terms are $-1.72$, $-0.32$ and $-0.01$ eV, so the excess lies in the cross term. Across the 17 states of the 3d and O 2p manifold, the 3d weight and $-D_\phi$ have a correlation coefficient of 0.99, and the largest departure from $wD_{3d}$ is 0.63 eV.

To first order, the frozen core pushes this mixed state up by about 2 eV. The lowest empty cluster state has $D\simeq0$, so their spacing is too small by 2.05 eV. That spacing is not the ZnO gap: the empty state has an atomic 4s weight of only 0.175, and the mixed state lies 1.0 eV below the highest occupied one. The highest occupied state is itself p--d mixed, with a 3d weight near 0.2 and $D=-2.0$ eV, so it is displaced by nearly the same amount. If the empty state carried the full atomic 4s value instead, the spacing error would be $2.05-0.58=1.47$ eV.

These are diagonal values on fixed LDA orbitals, as in first-order GW, and $\hat D$ is not a small perturbation here. It couples the mixed state to its 3d-like partner by 3.3 eV across a spacing of 2.2 eV. Diagonalizing the LDA levels plus $\hat D$ lowers the mixed state by only 0.5 eV and the highest occupied state by 0.7 eV, because the deeper 3d level mixes less with O 2p. These sizes depend on the Hamiltonian to which $\hat D$ is added: if 27\% of the LDA valence exchange is first replaced by Fock exchange, the two shifts are 0.7 and 0.85 eV, and with full replacement 1.4 and 1.3 eV.

\section{Does screening rescue the frozen core?}

GW adds correlation to bare exchange. In a plasmon-pole model, the correlation part of the interaction on the imaginary frequency axis is $W_c(iu)=-v\,\Omega^2/(u^2+\tilde\omega^2)$, with $v$ the Coulomb interaction. For a core level at depth $\Delta$ below an occupied valence state, no pole of the Green function is crossed when the frequency contour is rotated. The factor multiplying $v$ is
\begin{align*}
R&=\frac{\Omega^2}{\pi}\int_0^\infty
\frac{\Delta\,du}{(\Delta^2+u^2)(u^2+\tilde\omega^2)}\\
&=\frac{\Omega^2}{\pi}\frac{\Delta}{\tilde\omega^2-\Delta^2}
\left(\frac{\pi}{2\Delta}-\frac{\pi}{2\tilde\omega}\right)
=\frac{\Omega^2}{2\tilde\omega(\Delta+\tilde\omega)} .
\end{align*}
Bare exchange has the factor $-1$, so $R$ is the fractional reduction.

Eighteen valence electrons per 23.9 cubic angstrom give $\Omega=32.2$ eV. A rough optical dielectric constant of 3.7 fixes $\tilde\omega$ through $1-\Omega^2/\tilde\omega^2=1/3.7$, hence $\tilde\omega=37.7$ eV. The 3p level lies $\Delta=71.4$ eV below 3d in LDA, and
\[
R=\frac{32.2^2}{2(37.7)(71.4+37.7)}=0.13 .
\]
This removes about 1.2 eV of the 9.8 eV of 3p exchange. The estimate uses one pole for all wavelengths and omits the semilocal core-valence correlation already in the pseudopotential. Within it, screening is too weak at such depths to cancel a 7.4 eV error. A linearized $G_0W_0$ calculation on the atom, with all-electron LDA orbitals and the core left out of $G$ and $W$, agrees: the 3d level lies 5.1 eV above the all-electron result for the 1s--3p core and 0.8 eV above it for the 1s--2p core. The drop from 7.4 to 5.1 eV comes mainly from $Z\simeq0.8$ and from a change of about 0.8 eV in the correlation self-energy. These differences agree within 0.05 eV between def2-TZVP and def2-QZVP, although the levels themselves move by 0.3 eV and neither basis is built for core correlation; solving the quasiparticle equation gives 4.6 to 4.8 eV for the large core.

\section{What carries over to real ZnO}

The bond length of 1.98 angstrom is a model input, close to the roughly 2.0 angstrom of real ZnO, and the dielectric constant is a rough typical value. Real wurtzite ZnO has bands instead of cluster levels, and its bonds are less ionic than the formal charges suppose. Scalar relativity, neglected above, changes the atomic $D_{3d}$ by 0.07 eV. Pseudization matters at the 1 eV level: with scalar-relativistic GTH pseudopotentials the correction $\langle\Sigma_x-v_{xc}\rangle$ on atomic 3d is $-4.3$ eV for 12 and $-11.6$ eV for 20 valence electrons, against $-4.3$ and $-10.4$ eV with all-electron orbitals. The large-core deficit persists, but the 1.1 eV small-core remainder refers to all-electron orbitals only. Crystal dispersion is not sized here. Against a ZnO gap of roughly 3.4 eV, a misplacement of p--d mixed states by 2 eV on fixed orbitals before renormalization, or by 0.5 to 1.4 eV when the states remix, depending on the starting Hamiltonian, would be serious, but the cluster does not give the crystal's gap error.

Treating 3s, 3p and 3d together replaces the semilocal difference by Fock exchange for the shells that share the same space. A frozen core whose orbitals enter the Fock exchange with the valence states cures the same exchange error. It still omits the dynamical screening of that exchange, estimated above as about 1.2 eV for 3p, and the polarization of 3s and 3p. Explicit treatment includes both; in the atomic $G_0W_0$ calculation the whole core changes the 3d correlation self-energy by about 0.8 eV. The case for explicit 3s and 3p is therefore compelling for a semilocal frozen core; with Fock core-valence exchange, it rests on these two correlation effects and the accuracy required. The shell exchange energies, the first-order LDA-orbital values of $D$ and the plasmon-pole estimate are collected in the numerical output below; the scaling exponents and the relaxed, remixed, pseudopotential and $G_0W_0$ values are not listed there.

\section*{Computed results}
\begin{verbatim}
1s-3d: absolute overlap 0.030 (no unit), Fock exchange -0.015 eV
2s-3d: absolute overlap 0.394 (no unit), Fock exchange -1.137 eV
2p-3d: absolute overlap 0.349 (no unit), Fock exchange -3.285 eV
3s-3d: absolute overlap 0.916 (no unit), Fock exchange -2.664 eV
3p-3d: absolute overlap 0.935 (no unit), Fock exchange -9.839 eV
3s+3p Fock exchange on 3d: -12.503 eV
3p compression factor: 5.0 (no unit)
Compressed 3p-3d absolute overlap: 0.189 (no unit)
Compressed 3p-3d Fock exchange: -1.333 eV
1s-3p core: Fock exchange on 3d: -16.940 eV
1s-3p core: LDA exchange difference on 3d: -9.578 eV
Same LDA difference by radial quadrature: -9.578 eV
1s-3p core: D for 3d, LDA: -7.362 eV
1s-3p core: D for 3d, PBE exchange: -8.101 eV
1s-2p core: Fock exchange on 3d: -4.437 eV
1s-2p core: LDA exchange difference on 3d: -3.308 eV
1s-2p core: D for 3d, LDA: -1.129 eV
1s-3p core: Fock exchange on 4s: -1.456 eV
1s-3p core: LDA exchange difference on 4s: -0.876 eV
1s-3p core: D for 4s, LDA: -0.580 eV
Zn 3d LDA eigenvalue: -10.856 eV
Zn 3d all-explicit first-order exchange level: -22.318 eV
Zn 3d frozen-core first-order exchange level: -14.956 eV
Zn 3d self-consistent Hartree-Fock level: -21.296 eV
D for 3d with scalar relativity: -7.295 eV
Scalar-relativistic change of D: 0.067 eV
ZnO4 bond length: 1.98 angstrom
Embedding charge total: 6.0 e
Mixed O 2p-like state: Zn 3d weight: 0.201 (no unit)
Mixed state energy relative to HOMO: -1.033 eV
Mixed state: direct D: -2.053 eV
Mixed state: weight times atomic D: -1.477 eV
Cluster LUMO: atomic 4s weight: 0.175 (no unit)
Cluster LUMO: direct D: -0.004 eV
Frozen-core error in LUMO-mixed-state spacing: -2.049 eV
Correlation of 3d weight with -D, 17 states: 0.991 (no unit)
Largest deviation from weight times atomic D: 0.632 eV
ZnO formula volume in model: 23.90 angstrom^3
Valence plasma energy: 32.22 eV
Rough optical dielectric constant: 3.7 (no unit)
Plasmon-pole energy: 37.72 eV
3d-3p LDA energy separation: 71.38 eV
Dynamical reduction of 3p exchange: 12.6 percent
\end{verbatim}
